\section*{Largest energy an electron can lose to one acoustic phonon}

\section{Result and quick estimate}

An electron in an isotropic parabolic band, moving at a speed $v$ much greater than the speed of sound $v_s$, can lose at most a fraction of about $4v_s/v$ of its kinetic energy by emitting one acoustic phonon. For an isotropic mass and a linear phonon branch, the largest fraction is
\begin{equation}
\frac{\Delta E_{\max}}{E}=\frac{4v_s}{v}\left(1-\frac{v_s}{v}\right)<\frac{4v_s}{v},
\qquad v>v_s .
\label{result}
\end{equation}
This limits a single event in which the electron stays near the same band minimum. It is neither a mean loss nor a cooling rate.

The estimate takes three lines. The electron has mass $m$, momentum $mv$ and energy $E=mv^2/2$. Since sound is slow, a phonon carries little energy for its momentum, so the electron's speed hardly changes. The largest momentum it can hand over is then that of a reversal of its motion, about $2mv$. A phonon of momentum $p$ has energy $v_sp$, so
\begin{equation}
\Delta E_{\max}\approx v_s(2mv),\qquad
\frac{\Delta E_{\max}}{E}\approx\frac{2mvv_s}{mv^2/2}=\frac{4v_s}{v}.
\label{quick}
\end{equation}
One factor of two comes from the reversal, the other from the one half in the kinetic energy. The estimate leaves open how much the small change of speed matters, and whether a bent phonon branch could break the limit.

\section{Derivation from the conservation laws}

Let $\mathbf{k}$ and $\mathbf{k}'$ be the electron wavevectors before and after emission, measured from the band minimum, and let $\mathbf{q}$ be the phonon wavevector. The phonon energy is $\hbar v_sq$. No other particle takes part, and the states are sharp enough for both conservation laws to hold:
\begin{align}
\mathbf{k}'&=\mathbf{k}-\mathbf{q},\label{momentum}\\
\frac{\hbar^2k^2}{2m}-\frac{\hbar^2k'^2}{2m}&=\hbar v_sq.\label{energy}
\end{align}
With $\theta$ the angle between $\mathbf{k}$ and $\mathbf{q}$, squaring Eq.~(\ref{momentum}) gives
\begin{equation}
k'^2=k^2-2kq\cos\theta+q^2 .
\end{equation}
Inserted in Eq.~(\ref{energy}), this cancels the terms in $k^2$:
\begin{equation}
\frac{\hbar^2}{2m}\left(2kq\cos\theta-q^2\right)=\hbar v_sq .
\end{equation}
A real emission has $q>0$, so we may divide by $\hbar^2q/2m$:
\begin{equation}
2k\cos\theta-q=\frac{2mv_s}{\hbar}
\quad\Longrightarrow\quad
q=2\left(k\cos\theta-\frac{mv_s}{\hbar}\right).
\label{q}
\end{equation}
Since $\hbar k=mv$, the energy lost at angle $\theta$ is
\begin{equation}
\Delta E(\theta)=\hbar v_sq=2mv_s\left(v\cos\theta-v_s\right).
\label{angle}
\end{equation}
Emission requires $q>0$, that is, $\cos\theta>v_s/v$. An electron slower than sound cannot emit. A faster one emits into a forward cone, and its loss grows with $\cos\theta$. The maximum is at $\theta=0$:
\begin{equation}
q_{\max}=\frac{2m(v-v_s)}{\hbar},\qquad
\Delta E_{\max}=2mv_s(v-v_s).
\label{max}
\end{equation}
Division by $E=mv^2/2$ gives Eq.~(\ref{result}):
\begin{equation}
\frac{\Delta E_{\max}}{E}=\frac{2mv_s(v-v_s)}{mv^2/2}
=\frac{4v_s}{v}\left(1-\frac{v_s}{v}\right).
\end{equation}

\subsection*{A bounce from a receding wall}

At $\theta=0$ the final velocity along the original direction is
\begin{equation}
v'=v-\frac{\hbar q_{\max}}{m}=v-2(v-v_s)=-(v-2v_s).
\label{bounce}
\end{equation}
For $v>2v_s$ the electron turns back, and its speed falls by $2v_s$. A ball that bounces elastically from a heavy wall receding at speed $v_s$ does the same: relative to the wall its velocity changes from $v-v_s$ to $-(v-v_s)$, and adding the wall's velocity gives $-(v-2v_s)$.

The agreement has a simple cause. In a frame moving with velocity $\mathbf{u}=v_s\mathbf{q}/q$, the energy lost by the electron is its loss in the crystal frame minus $\mathbf{u}$ times the momentum lost:
\begin{equation}
\Delta E_{\rm frame}=\hbar v_sq-\mathbf{u}\cdot\hbar\mathbf{q}
=\hbar v_sq-\hbar v_sq=0 .
\end{equation}
In that frame the collision is elastic.

\subsection*{Limits in speed}

Relative to the maximum in Eq.~(\ref{result}), the simple bound is too large by
\begin{equation}
\frac{4v_s/v}{(4v_s/v)(1-v_s/v)}-1=\frac{v_s}{v-v_s}.
\label{overshoot}
\end{equation}
The overshoot is below 10\% for $v>11v_s$ and below 1\% for $v>101v_s$. This gives ``much faster than sound'' a numerical meaning.

At the other end, put $x=v_s/v$. The fraction $4x(1-x)$ equals $1-(1-2x)^2$, so it reaches one at $v=2v_s$, where a single phonon can stop the electron. Between $v_s$ and $2v_s$ the electron in Eq.~(\ref{bounce}) still moves forward after the collision. As $v$ falls to $v_s$, the largest loss goes to zero, while the simple bound goes to four and says nothing useful.

\section{Bent phonon branches and umklapp}

A real acoustic branch is not linear out to the zone boundary, and the lattice can absorb a reciprocal-lattice vector. Let $\mathbf{Q}=\mathbf{k}-\mathbf{k}'$ be the full change of electron wavevector, and let $\mathbf{q}$ be the equivalent phonon wavevector in the first zone. That zone contains the shortest representative of each wavevector, so $q\leq Q$. Suppose that the branch nowhere rises above the line $v_sq$, with $v_s$ the largest acoustic phase velocity. Then
\begin{equation}
\omega\leq v_sq\leq v_sQ\leq v_s(k+k').
\end{equation}
The last step is the triangle inequality. Energy conservation now gives
\begin{equation}
\frac{\hbar^2}{2m}(k-k')(k+k')=\hbar\omega\leq\hbar v_s(k+k').
\end{equation}
Dividing by the positive quantity $\hbar(k+k')/2$ and using $\hbar k=mv$ and $\hbar k'=mv'$, where $v'$ is now the final speed, we find
\begin{equation}
v-v'\leq2v_s .
\label{drop}
\end{equation}
For $v>2v_s$ this implies
\begin{equation}
\Delta E\leq\frac m2\left[v^2-(v-2v_s)^2\right]=2mv_s(v-v_s).
\end{equation}
For $v>2v_s$, the maximum found for a linear branch therefore remains an upper bound for a bent one, with or without umklapp, as long as both electron states lie in the parabolic region around the same band minimum. Below $2v_s$ the argument gives no such bound: a sinusoidal branch with its zone boundary at $2mv_s/\hbar$ lets an electron with $v=1.5v_s$ lose about $1.1\,mv_s^2$, more than the linear maximum $mv_s^2$. This needs a branch that bends on the scale $mv_s/\hbar$, which in an ordinary crystal is far smaller than the zone. Scattering into another valley is not covered: the two wavevectors are then measured from different minima, and a phonon of short wavelength can carry away more energy.

Equation~(\ref{drop}) also limits repeated cooling. Suppose that the electron exchanges energy only with acoustic phonons, and not with other electrons. Elastic collisions with static disorder leave its speed unchanged and absorption raises it, so only emission can lower it. To fall from $v$ to $v_f$, with every emission starting above $2v_s$, the electron needs at least
\begin{equation}
n_{\min}=\left\lceil\frac{v-v_f}{2v_s}\right\rceil
\label{count}
\end{equation}
emissions, where the brackets mean rounding up. A long sequence usually needs more, because most emissions are not exact reversals.

\section{Absorption and other band shapes}

For absorption $\mathbf{k}'=\mathbf{k}+\mathbf{q}$, and the electron gains $\hbar v_sq$. The same algebra gives
\begin{equation}
\frac{\hbar^2}{2m}(2kq\cos\theta+q^2)=\hbar v_sq
\quad\Longrightarrow\quad
q=2\left(\frac{mv_s}{\hbar}-k\cos\theta\right).
\end{equation}
The largest $q$ is now at $\cos\theta=-1$, a head-on collision, and the largest gain is
\begin{equation}
\Delta E_{\rm gain,max}=2mv_s(v+v_s).
\label{gain}
\end{equation}
It exceeds the largest loss by $4mv_s^2$: the wall now approaches.

Temperature does not move these limits, but it changes how often the events occur. For a mode with mean occupation $N=1/(e^y-1)$, where $y=\hbar\omega/k_BT$, emission carries a factor $N+1$ and absorption a factor $N$. Since $N+1=e^y/(e^y-1)$,
\begin{equation}
\frac{N}{N+1}=e^{-\hbar\omega/k_BT}.
\label{thermal}
\end{equation}

The number four belongs to the isotropic parabolic band. Consider a band with
\begin{equation}
E(1+\alpha E)=\frac{\hbar^2k^2}{2m}.
\label{kane}
\end{equation}
Differentiating with respect to $k$ gives the group velocity:
\begin{equation}
(1+2\alpha E)\frac{dE}{dk}=\frac{\hbar^2k}{m}
\quad\Longrightarrow\quad
v=\frac{1}{\hbar}\frac{dE}{dk}=\frac{\hbar k}{m(1+2\alpha E)}.
\end{equation}
To leading order in $v_s/v$, a reversal still costs $2\hbar kv_s$. From the last two equations, $\hbar kv=2E(1+\alpha E)/(1+2\alpha E)$, so
\begin{equation}
\frac{\Delta E_{\max}}{E}\approx\frac{2v_s}{v}\,\frac{\hbar kv}{E}
=\frac{4v_s}{v}\,\frac{1+\alpha E}{1+2\alpha E}.
\label{nonparabolic}
\end{equation}
For $\alpha E\gg1$ the last factor tends to one half. A linear band such as that of graphene, with $E=\hbar kv$ measured from the crossing point, gives the same limit directly: $2\hbar kv_s/(\hbar kv)=2v_s/v$. This is a kinematic bound for scattering within one valley, and it does not say how strongly a reversal couples to phonons.

\section{Comparison for an electron in cold gallium oxide}

Take $\beta$-Ga$_2$O$_3$ at 20 K, with rough typical values $m=0.30\,m_e$ and $v_s=7.0$ km/s, and an electron of energy 10 meV. The crystal is cold, but this electron is not: in a dilute electron gas in equilibrium at 20 K, fewer than 1\% of the free electrons have more energy. The lowest optical phonon lies at roughly 14 meV, so the electron cannot emit one. Its speed and wavevector are
\begin{equation}
v=\sqrt{2E/m}=108.3\ \mathrm{km/s},\qquad
k=mv/\hbar=0.2806\ \mathrm{nm^{-1}},
\end{equation}
and $v/v_s=15.47$. The quick estimate gives
\begin{equation}
\frac{4v_s}{v}=\frac{4}{15.47}=25.9\%,
\end{equation}
or 2.59 meV. The full result is
\begin{equation}
\frac{\Delta E_{\max}}{E}=0.2586\left(1-\frac1{15.47}\right)=24.2\%,
\end{equation}
or 2.42 meV. The estimate is 6.9\% above the maximum, as Eq.~(\ref{overshoot}) requires. The phonon has $q_{\max}=0.525$ nm$^{-1}$, close to $2k$, and the electron leaves backwards at $108.3-14.0=94.3$ km/s with 7.58 meV.

Angle matters. For a phonon emitted at $60^\circ$ to the motion, Eq.~(\ref{angle}) gives a loss smaller than the maximum by the factor $(0.5-0.0646)/(1-0.0646)=0.47$, or about 1.1 meV.

The mean thermal energy $3k_BT/2$ is 2.585 meV. Its closeness to the simple bound of 2.586 meV is an accident of the chosen energy and temperature. The speed at that energy is $108.3\sqrt{2.585/10}=55.1$ km/s, so
\begin{equation}
n_{\min}=\left\lceil\frac{108.3-55.1}{14.0}\right\rceil=\lceil3.8\rceil=4 .
\end{equation}

The maximum was also tested without Eq.~(\ref{q}), by solving energy conservation for the final momentum at 181 scattering angles. For $v/v_s=2.5$, 5, 15 and 100, the largest loss occurred at reversal and agreed with Eq.~(\ref{result}) within a relative tolerance of $10^{-8}$. A bent periodic branch was tested at $v/v_s=30$, with the zone boundary at $20mv_s/\hbar$. Transfers beyond that boundary occurred, and every loss found stayed below the fraction $4/30$.

\section{How far the real crystal moves the number}

The changes below are relative to the 24.2\% maximum, with the electron energy held at 10 meV unless stated otherwise.

\subsection*{Sound speed and mass}

Sound in the fastest direction travels at roughly 7.7 km/s, which raises the maximum by 9.2\%. A mass 10\% larger along one axis raises it by 4.5\% for motion along that axis: at fixed energy $v\propto m^{-1/2}$, so a heavier electron is slower and $v_s/v$ is larger.

The electron also polarizes the lattice and becomes heavier. To estimate this, lump the polar coupling into one optical mode of energy $\hbar\omega_0=44$ meV. With high-frequency and static dielectric constants $\varepsilon_\infty=3.6$ and $\varepsilon_s=10.2$, and $\mathrm{Ry}$ the Rydberg energy, the dimensionless coupling is
\begin{equation}
\alpha_F=\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)
\sqrt{\frac{\mathrm{Ry}}{\hbar\omega_0}\frac{m}{m_e}}=1.73 .
\end{equation}
In units $\hbar=m=\omega_0=1$, the squared coupling to a polar mode in volume $V$ is $4\pi\alpha_F/(\sqrt2\,Vq^2)$. With $\mu$ the cosine of the angle between $\mathbf{k}$ and $\mathbf{q}$, second-order perturbation theory at zero phonon occupation gives
\begin{equation}
\delta E(k)=-\frac{\alpha_F}{\sqrt2\,\pi}\int_0^\infty\!dq\int_{-1}^{1}\!
\frac{d\mu}{A-kq\mu},\qquad A=1+\frac{q^2}{2}.
\end{equation}
Expanding in $k$, the inner integral is $2/A+2k^2q^2/(3A^3)$ through order $k^2$. The substitution $q=\sqrt2\,t$ gives
\begin{equation}
\int_0^\infty\frac{q^2\,dq}{A^3}
=2\sqrt2\int_0^\infty\frac{t^2\,dt}{(1+t^2)^3}
=2\sqrt2\,\frac{\pi}{16}=\frac{\sqrt2\,\pi}{8}.
\end{equation}
The $k^2$ part of the shift is therefore $-\alpha_Fk^2/12$. Added to $k^2/2$, it gives $(k^2/2)(1-\alpha_F/6)$, so to first order the mass grows by the factor $1+\alpha_F/6=1.29$. If $0.30\,m_e$ is the bare band mass, this raises the maximum loss by 12.5\%; a mass measured at frequencies well below that of the optical phonon would already include the effect. The coupling is not small: keeping $1/(1-\alpha_F/6)$ unexpanded would give a factor of 1.41 and a rise of about 17\%, so the correction is a rough size, not a precise value. The dressed band is also not parabolic at 10 meV, nearly a quarter of $\hbar\omega_0$. The next term of the inner integral, $2k^4q^4/(5A^5)$, adds $-3\alpha_Fk^4/160$ to the shift. This acts like a nonparabolicity $\alpha$ of 3 to 6 eV$^{-1}$, depending on whether the bare or the dressed mass is used, and at fixed energy it raises the maximum by a further 2 to 3\%.

If the fastest sound and the heavier mass belonged to the same direction, these three changes would act together. They would multiply $v_s/v$ by $1.10\times\sqrt{1.10}\times\sqrt{1.29}=1.31$, from 0.0646 to about 0.085, and the maximum becomes $4(0.085)(1-0.085)\approx31\%$. This estimate keeps the parabolic law and moves only its inputs; it leaves out the nonparabolic part of the polaron dispersion.

\subsection*{Band shape, phonon bending and disorder}

With a gap $E_g=4.8$ eV, the rough estimate $\alpha=(1-m/m_e)^2/E_g$ gives 0.10 eV$^{-1}$. The factor in Eq.~(\ref{nonparabolic}) then lowers the bound by 0.10\% at fixed $v$. At fixed energy the bound $2\hbar kv_s/E$ instead rises by about 0.05\%, because $k$ is slightly larger. A sinusoidal phonon branch with its zone boundary at 5.0 nm$^{-1}$ lowers the maximum by 0.4\%. Both are negligible here because the energy is small against the gap and the wavevector is small against the zone. The curvature of the polaron dispersion found above is much larger than that of the bare band.

Static disorder conserves the electron's energy but blurs its momentum. A rough mobility of 5000 cm$^2$/Vs corresponds to a relaxation time of 0.85 ps and a mean free path $l=92$ nm. The relative blur is about
\begin{equation}
\frac1{kl}=\frac1{0.2806\times92.3}=3.9\%,
\end{equation}
and the upper edge of the loss is softened by a similar relative amount. This is only a rough size. Mobility averages over thermal electrons, whose relaxation time can differ from that at 10 meV, and it gives little weight to small-angle scattering. The true blur may therefore be smaller or larger.

\subsection*{Temperature and occupied states}

At 20 K, $k_BT=1.723$ meV. For the mode of largest loss, Eq.~(\ref{thermal}) gives $e^{-2.419/1.723}=0.25$, so absorption is weaker than emission but not negligible. The largest single gain, from Eq.~(\ref{gain}), is 2.75 meV.

At 20 K, most electrons in a lightly doped crystal with donors tens of meV deep are bound, so a free-electron density of $10^{16}$ cm$^{-3}$ is a high value. Even there, the zero-temperature Fermi energy of a single spin-degenerate valley, $\hbar^2(3\pi^2n)^{2/3}/2m$, is 0.56 meV. In a free three-dimensional gas the chemical potential does not rise above this value on heating. The occupation of the final state at 7.58 meV is then at most 1.7\%, so Pauli blocking hardly matters.

\subsection*{Devices at room temperature}

The example describes a cold, clean crystal with no applied field. In a device at room temperature, acoustic phonons are no longer the only one-phonon emission channel. In the one-mode model used above, an electron with more than 44 meV can emit the effective polar phonon; the real crystal has many optical modes, the lowest near 14 meV, so optical emission sets in at lower energy. For an electron just at 44 meV, Eq.~(\ref{max}) gives a largest acoustic loss of 5.3 meV, so the polar phonon carries about eight times as much. The thermal factors for acoustic absorption and emission also become nearly equal: at 300 K, $k_BT$ is 15 times larger, and the absorption-to-emission factor for the same 2.42 meV mode rises from 0.25 to $e^{-2.419/25.85}=0.91$. The bound on one acoustic emission still holds under its own assumptions, but it no longer sets the scale of the total energy loss. The numerical output lists the inputs and the sizes of the main corrections.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough typical values, beta-Ga2O3)
electron mass: 0.30 m_e
sound speed: 7.0 km/s
electron kinetic energy: 10.0 meV
temperature: 20 K
lowest optical phonon: 14 meV
MAIN RESULT
electron speed v: 108.3 km/s
speed ratio v/vs: 15.47
electron wavevector: 0.2806 1/nm
largest phonon wavevector: 0.5249 1/nm
largest energy loss: 2.419 meV
largest fractional loss, solved: 24.19 %
simple bound 4vs/v: 25.86 %
simple bound in energy: 2.586 meV
overshoot of simple bound: 6.91 %
electron energy after emission: 7.581 meV
speed after emission: 94.3 km/s
mean thermal energy 3kT/2: 2.585 meV
fewest emissions to reach it: 4
NEGLECTED EFFECTS (relative change of largest loss)
fastest sound direction, speed: 7.7 km/s
fastest sound direction, change: +9.2 %
10 % heavier mass axis, change: +4.5 %
polar phonon energy: 44 meV
dielectric constants: 3.6 and 10.2
polaron coupling: 1.73
polaron mass factor: 1.29
polaron dressing, change: +12.5 %
band gap: 4.8 eV
nonparabolicity alpha: 0.102 1/eV
nonparabolic factor at fixed v, change: -0.10 %
zone boundary: 5.0 1/nm
phonon bending, change: -0.42 %
mobility: 5000 cm2/Vs
relaxation time: 0.853 ps
mean free path: 92.3 nm
disorder momentum blur 1/(k l): 3.9 %
TEMPERATURE AND DEGENERACY
thermal energy kT: 1.723 meV
occupation of largest-loss phonon: 0.326
absorption/emission factor, same mode: 0.246
largest gain by absorption: 2.753 meV
electron density: 1.0e+16 cm^-3
Fermi energy at zero temperature: 0.564 meV
final-state occupation, upper estimate: 1.68 %
\end{verbatim}
